# How far does Pulay pressure shift a relaxed cell volume?

**Question.** A variable-cell relaxation is run in plane waves with a slightly low cutoff, and the basis set is kept fixed while the cell changes. The computed pressure then contains a spurious Pulay part of, say, 1 GPa. How wrong is the relaxed volume, in diamond and in a soft alkali metal, and how does the error scale?

**Answer.**

### Where the pressure comes from and which way it pushes

Let \(V\) be the volume per atom and \(E(V)\) the converged energy per atom at a given k-point mesh. The pressure is \(P=-dE/dV\), positive when the solid pushes outward. Only isotropic changes of the cell are considered.

A finite plane-wave basis gives

\[
E_N(V)=E(V)+\delta_N(V),\qquad \delta_N\ge 0 .
\]

The error \(\delta_N\) cannot be negative, because the ground-state energy is a minimum over orbitals and a restricted basis can at best reach that minimum. Differentiating gives the computed pressure:

\[
P_N=-\frac{dE_N}{dV}=P+P_P,\qquad P_P=-\frac{d\delta_N}{dV}.
\]

The second term is the Pulay pressure.

A fixed basis means that the integer labels of the reciprocal vectors, and the fractional coordinates of the k-points, do not change. Every length \(|\mathbf k+\mathbf G|\) then scales as \(V^{-1/3}\). The largest kinetic energy in the basis, which is its effective cutoff, therefore scales as

\[
E_{\rm cut}\propto V^{-2/3}
\quad\Rightarrow\quad
\frac{dE_{\rm cut}}{dV}=-\frac{2}{3}\frac{E_{\rm cut}}{V}.
\]

Assume now that the basis error arises inside the atoms, so that \(\delta\) depends on the cutoff but not separately on the volume. Assume also that the k-point mesh is dense enough to make \(\delta(E_{\rm cut})\) smooth. The chain rule gives

\[
P_P=-\frac{d\delta}{dE_{\rm cut}}\frac{dE_{\rm cut}}{dV}
=\frac{2}{3}\frac{E_{\rm cut}}{V}\frac{d\delta}{dE_{\rm cut}} .
\]

Adding plane waves cannot raise the energy, so \(d\delta/dE_{\rm cut}\le 0\) and \(P_P\le 0\). The spurious pressure pulls inward: a smaller cell has a higher effective cutoff, and the energy rewards it for that. Write \(P_P=-p\) with \(p>0\).

### The first-order volume error

The relaxation stops at the volume \(V_N\) where the computed pressure vanishes:

\[
0=P(V_N)-p\quad\Rightarrow\quad P(V_N)=p .
\]

The cell thus sits where the true crystal would sit under an external pressure \(p\). Let \(V_0\) be the converged equilibrium volume, with \(P(V_0)=0\), and let \(B=-V\,dP/dV\) be the bulk modulus there. To first order in \(\Delta V=V_N-V_0\),

\[
P(V_N)\approx\left.\frac{dP}{dV}\right|_{V_0}\Delta V=-B\,\frac{\Delta V}{V_0}.
\]

Setting this equal to \(p\) gives

\[
\frac{\Delta V}{V_0}=-\frac{p}{B}.
\]

Since a length varies as \(V^{1/3}\), the relative error of the lattice constant is one third of this at the same order.

For diamond, take the rough measured values \(B\approx 440\) GPa and a lattice constant of 3.6 Å. With \(p=1\) GPa,

\[
\frac{\Delta V}{V_0}\approx-\frac{1}{440}\approx-0.23\,\%,
\]

which is less than 0.1 % in the lattice constant. For most purposes this is minor.

### A soft metal: sodium

The bulk modulus of bcc sodium can be estimated roughly from a simple model (the digits quoted below are those of the model, not of the real metal): one valence electron per atom, a uniform electron density, and ions that attract as \(-1/r\) outside a core radius \(r_c\) and not at all inside it. Let \(r_s\) be the radius of the sphere holding one electron, \(V=4\pi r_s^3/3\), and \(k_F=(9\pi/4)^{1/3}/r_s\) the Fermi wave number. In Hartree atomic units the energy per atom is

\[
E=\frac{3k_F^2}{10}-\frac{3k_F}{4\pi}-\frac{0.44}{r_s+7.8}
+\frac{\alpha}{r_s}+\frac{3r_c^2}{2r_s^3}.
\]

The terms are as follows.

- The kinetic term is the mean of \(k^2/2\) over the Fermi sphere, \(\tfrac35\cdot\tfrac12k_F^2\).
- The exchange term is half the mean of the exchange energy of a level at \(k=xk_F\), which for the uniform gas is \(-(k_F/\pi)\left[1+\frac{1-x^2}{2x}\ln\frac{1+x}{1-x}\right]\). With the weight \(3x^2dx\), the first part of the bracket averages to 1. The second gives \(\tfrac32\int_0^1(x-x^3)\ln\frac{1+x}{1-x}\,dx\). Integrating by parts with \(-(1-x^2)^2/4\) as the antiderivative of \(x-x^3\) turns the integral into \(\tfrac12\int_0^1(1-x^2)dx=\tfrac13\), so the second part averages to \(\tfrac12\). The result is \(-\tfrac12\cdot\tfrac32\,k_F/\pi=-3k_F/(4\pi)\).
- The third term is the Wigner interpolation for correlation, an approximation adopted here.
- The term \(\alpha/r_s\) is the energy per atom of point ions on a bcc lattice in a uniform background; an Ewald sum gives \(\alpha=-0.8959\) hartree·bohr.
- The last term cancels the attraction inside the core, which the point-ion energy contains but the model ion lacks. At density \(n=3/(4\pi r_s^3)\) it is \(n\int_0^{r_c}4\pi r\,dr=2\pi r_c^2n\).

With the round value \(r_c=1.7\) bohr, solving \(dE/dV=0\) numerically gives \(r_s=3.93\) bohr and \(V_0=37.7\) Å³. The second derivative gives \(B=V_0\,d^2E/dV^2=7.55\) GPa. The linear estimate is then

\[
\frac{\Delta V}{V_0}=-\frac{1}{7.55}=-13.2\,\% .
\]

This is 58 times the diamond value, the ratio of the two bulk moduli.

### Finite compression

The bulk modulus changes with pressure, and in this model it grows under compression, so a shift of this size needs more than the first-order term. Let \(B'=dB/dP\) at \(V_0\), and assume that the bulk modulus grows linearly with pressure:

\[
-V\frac{dP}{dV}=B+B'P
\quad\Rightarrow\quad
\frac{dP}{B+B'P}=-\frac{dV}{V}.
\]

Integrating from \((0,V_0)\) to \((p,V_N)\) gives

\[
\frac{1}{B'}\ln\!\left(1+\frac{B'p}{B}\right)=-\ln\frac{V_N}{V_0},
\]

and hence

\[
\frac{V_N}{V_0}=\left(1+\frac{B'p}{B}\right)^{-1/B'} .
\]

This is the Murnaghan form. With \(x=p/B\), its expansion is

\[
\frac{\Delta V}{V_0}=-x+\frac{1+B'}{2}x^2-\dots
\]

For positive \(B'\) the quadratic term reduces the compression, by a relative amount of about \((1+B')x/2\). The linear law is therefore good when \(x\) is well below \(2/(1+B')\).

The sodium model has \(B'=3.22\), so

\[
\frac{V_N}{V_0}=\left(1+\frac{3.22}{7.55}\right)^{-1/3.22}\approx 0.896 .
\]

The volume error is \(-10.4\,\%\). Solving \(P(V)=1\) GPa directly on the model's energy curve gives \(-10.5\,\%\), or \(-3.6\,\%\) in the lattice constant.

The sodium model thus lies close to the ten-percent line. Setting \(V_N/V_0=0.9\) and solving for \(B\) gives the modulus at which this line is crossed:

\[
B=\frac{B'p}{0.9^{-B'}-1}.
\]

For \(p=1\) GPa and the round value \(B'=4\) this is 7.6 GPa, whereas the linear law would put the line at 10 GPa. If 1 GPa is the Pulay pressure at the relaxed volume, the error therefore exceeds ten percent in metals clearly softer than the sodium model and only just exceeds it in the model itself. If 1 GPa is the value at the starting volume, the shift can be smaller, as shown below. The same model with a larger core, \(r_c=2.2\) bohr, has \(B=3.7\) GPa. It shrinks by 18 % at 1 GPa, where the linear law says 27 %.

For diamond the correction is negligible: with \(B'=4\) the error stays at \(-0.23\,\%\).

### Equal pressure is not equal convergence

The comparison so far gives both solids the same \(p\). That does not mean equally good basis sets. Define the convergence slope per atom, \(D=-dE/d\ln E_{\rm cut}\), taken at fixed volume. Since \(E_{\rm cut}\,d\delta/dE_{\rm cut}=-D\), the Pulay formula becomes

\[
p=\frac{2D}{3V}\quad\Rightarrow\quad D=\frac{3}{2}pV .
\]

At \(p=1\) GPa, sodium with 37.7 Å³ per atom has \(D=0.35\) eV per atom. Diamond with 5.83 Å³ has \(D=0.055\) eV per atom. A Pulay pressure of 1 GPa therefore corresponds to a convergence slope per atom about 6.5 times larger in sodium than in diamond, the ratio of the two volumes.

At equal slope \(D\) the first-order error is

\[
\frac{|\Delta V|}{V_0}=\frac{2D}{3V_0B},
\]

so the solids compare through \(V_0B\) instead of \(B\):

\[
\frac{(V_0B)_{\rm diamond}}{(V_0B)_{\rm Na}}
=\frac{5.83\times440}{37.7\times7.55}\approx 9.0 .
\]

At first order sodium is still the more sensitive solid, but by a factor of 9, not 58. Finite compression lowers the factor: at \(D=0.35\) eV the pressure is 1 GPa in sodium and 6.5 GPa in diamond, the volume errors are \(-10.5\,\%\) and \(-1.4\,\%\) (Murnaghan form, \(B'=4\)), and their ratio is about 7.4, if these pressures act unchanged at the relaxed volumes. If instead \(D\) keeps its value while the cells shrink, \(p=2D/(3V)\) grows, the errors become \(-11.6\,\%\) and \(-1.4\,\%\), and the ratio is about 8.0.

### What a fixed-basis relaxation does

The value of \(p\) belongs to a particular volume. From \(p=2D/(3V)\) and \(E_{\rm cut}\propto V^{-2/3}\),

\[
\frac{d\ln p}{d\ln V}=-1-\frac{2}{3}\frac{d\ln D}{d\ln E_{\rm cut}} .
\]

If \(D\) falls faster than \(E_{\rm cut}^{-3/2}\), the right side is positive and \(p\) decreases as the cell shrinks. The relaxation then moves less than the starting value of \(p\) suggests.

The numerical check checks this by diagonalization. It places one electron in a Gaussian well, \(-U\exp(-r^2/2w^2)\) with depth \(U=4\) hartree and \(w=1\) bohr, in a simple cubic cell of the sodium volume, and adds its energy to that of the metal model. The well is an artificial source of basis error, not a sodium core state. A basis with an 18 hartree cutoff serves as reference. Its small level pressure, \(-0.02\) GPa, is mostly a real pressure of the level in the periodic cell, with a residual Pulay part of about \(-0.004\) GPa. It is subtracted from the Pulay pressures below and allowed for in the volume to which the shifts refer, so these pressures and shifts are relative to the 18 hartree basis.

At a cutoff of 9 hartree the Pulay pressure is \(-0.841\) GPa from the fixed-basis energy derivative and \(-0.838\) GPa from the cutoff formula. The third digit is not settled: changing the k-point mesh between 4 and 10 points per axis moves the first value by up to about 0.002 GPa. The volume estimates and the outcome are:

- linear estimate: \(-11.1\,\%\)
- finite-compression estimate: \(-9.1\,\%\)
- actual fixed-basis relaxation: \(-7.6\,\%\)

The total level pressure, with nothing subtracted, is \(-0.86\) GPa at the start and \(-0.71\) GPa at the relaxed volume, where the metal pushes back with the same 0.71 GPa.

At 14 hartree the Pulay pressure relative to the reference is \(-0.0365\) GPa. The linear estimate is \(-0.48\,\%\) and the relaxation gives \(-0.47\,\%\), so \(p/B\) works well once it is small. The residual error of the reference matters here: against a fully converged basis, all three values are about a tenth larger in size, and the agreement between estimate and relaxation remains.

### Using the estimate

When \(p/B\) comes out at a fraction of a percent, it can be taken as the volume error. When it approaches ten percent, it is a warning that the cutoff is too low, not a reliable correction.

Besides raising the cutoff, one can compute \(E(V)\) with a new basis of the same \(E_{\rm cut}\) at each volume. Under the assumption made above, \(\delta(E_{\rm cut})\) is then the same at every volume and does not move the minimum. Rebuilding the basis does not cure a relaxation that follows the computed stress, however, because each stress is still a fixed-basis derivative and still contains \(P_P\).

The estimate also presumes that the solid stays in the same phase and responds smoothly between \(V_0\) and \(V_N\). In an anisotropic crystal, \(p/B\) still gives the first-order volume error if the Pulay stress is the same in all directions and \(B\) is the bulk modulus under hydrostatic pressure with the cell shape free to relax. A modulus computed at fixed cell shape is never smaller (the two coincide when pressure strains all directions equally, as in a cubic crystal), and it can understate the error badly in a layered crystal. The separate lengths, however, follow from the full elastic response, and a soft direction can shift by more than \(p/(3B)\).

## Table of computed values

```
Pulay pressure size assumed: 1.0 GPa
bcc Madelung energy times rs: -0.895929 hartree bohr
-- sodium model
core radius: 1.7 bohr
equilibrium rs: 3.931 bohr
volume per atom: 254.5 bohr^3 = 37.72 A^3
bcc lattice constant: 4.225 A
bulk modulus: 7.55 GPa
pressure derivative of B: 3.22
linear volume error: -13.25 %
finite-formula volume error: -10.45 %
exact model volume error: -10.49 %
exact length error: -3.63 %
-- softer alkali-like model
core radius: 2.2 bohr
bulk modulus: 3.68 GPa
pressure derivative of B: 3.24
linear volume error: -27.20 %
finite-formula volume error: -17.72 %
exact model volume error: -17.91 %
-- diamond, rough inputs
bulk modulus (rough): 440 GPa
lattice constant (rough): 3.6 A
pressure derivative of B (round): 4
volume per atom: 5.83 A^3
linear volume error: -0.227 %
finite-formula volume error: -0.226 %
linear length error: -0.076 %
-- comparison
B below which 1 GPa costs 10 % (B1 = 4): 7.63 GPa
-dE/dlnEcut for 1 GPa, sodium: 0.353 eV/atom
-dE/dlnEcut for 1 GPa, diamond: 0.055 eV/atom
linear error ratio Na/diamond, equal p: 58.3
linear error ratio, equal slope: 9.0
-- plane-wave test, Gaussian well in the sodium volume
well depth: 4.0 hartree, width: 1.0 bohr
cutoffs: 9, 14, ref 18 hartree
reference level: -1.49801 hartree
reference level pressure: -0.0220 GPa
low cutoff, basis error: 0.0466 eV
low cutoff, dE/dlnEcut: -0.2959 eV
low cutoff, direct Pulay pressure: -0.841 GPa
low cutoff, scaling formula: -0.838 GPa
low cutoff, linear estimate: -11.14 %
low cutoff, finite estimate: -9.08 %
low cutoff, relaxed volume error: -7.62 %
level pressure at relaxed volume: -0.708 GPa
metal pressure at relaxed volume: 0.708 GPa
high cutoff, Pulay pressure: -0.0365 GPa
high cutoff, linear estimate: -0.483 %
high cutoff, relaxed volume error: -0.470 %
```
